# Core exciton threshold in a simple-cubic band and in a chain: verification in Python

```python
"""
Result under test: an electron in a simple-cubic tight-binding band (hopping -t,
band -6t..6t) is bound below the band by a core hole that lowers ONE site by U
only if U > Uc, where 1/Uc = average over k of 1/(6t - 2t*sum(cos k_i)),
Uc = 3.96 t.  In a one-dimensional chain every U > 0 binds.

Symbols: t hopping, U on-site attraction, eps binding energy below the band edge,
g(eps) core-site Green function (positive sign), Z weight on the core site,
kappa decay constant per lattice step along a cube axis.  Energies are in units
of t until the worked example, which uses eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import i0e


# ---------- derived formulas for the infinite cubic lattice ----------
def bessel_moment(eps, power, s_max=np.inf):
    """Integral over s of s^power exp(-eps s) [exp(-2s) I0(2s)]^3, with s = x^2."""
    def integrand(x):
        return 2 * x**(2 * power + 1) * np.exp(-eps * x * x) * i0e(2 * x * x)**3
    x_max = np.sqrt(s_max)
    edges = [e for e in (0.0, 2.0, 20.0, 200.0) if e < x_max] + [x_max]
    return sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def binding_cubic(U):
    return brentq(lambda eps: bessel_moment(eps, 0) - 1 / U, 0.0, U)


def weight_cubic(U, eps):
    return 1 / (U**2 * bessel_moment(eps, 1))


g_edge = bessel_moment(0.0, 0)
Uc = 1 / g_edge


def binding_law(U):
    return (4 * np.pi * (1 / Uc - 1 / U))**2


# split evaluation: numerical body plus asymptotic remainder
s_split = 25.0
body = bessel_moment(0.0, 0, s_split)
remainder = (2 / s_split**0.5 + 1 / (8 * s_split**1.5)) / (4 * np.pi)**1.5
assert abs(body + remainder - g_edge) < 1e-6


# ---------- threshold from Brillouin-zone meshes ----------
def mesh_average(n):
    c = 2 - 2 * np.cos((np.arange(n // 2) + 0.5) * 2 * np.pi / n)
    return np.mean(1 / (c[:, None, None] + c[None, :, None] + c[None, None, :]))


# leading mesh error is proportional to 1/n and is removed by extrapolation
Uc_mesh = 1 / (2 * mesh_average(160) - mesh_average(80))
assert abs(Uc_mesh - Uc) < 1e-3


# ---------- threshold from hard-wall boxes in real space ----------
def even_chain(size):
    """Diagonal and off-diagonal of a chain in the mirror-even basis."""
    off = -np.ones(size - 1)
    off[0] = -np.sqrt(2)
    return np.zeros(size), off


def box_green(size):
    energy, vec = eigh_tridiagonal(*even_chain(size))
    e, w = energy + 2, vec[0]**2
    denom = e[:, None, None] + e[None, :, None] + e[None, None, :]
    return np.einsum('i,j,k,ijk->', w, w, w, 1 / denom, optimize=True)


# leading wall error is proportional to 1/size
Uc_box = 1 / (2 * box_green(80) - box_green(40))
assert abs(Uc_box - Uc) < 1e-3


# ---------- direct diagonalization with the core hole present ----------
def lowest_states(size, U, tail=0.0, count=1):
    """Lowest mirror-even states; tail/r is the attraction off the core site."""
    diag, off = even_chain(size)
    h = sparse.diags([off, diag, off], [-1, 0, 1])
    one = sparse.identity(size)
    H = (sparse.kron(sparse.kron(h, one), one)
         + sparse.kron(sparse.kron(one, h), one)
         + sparse.kron(sparse.kron(one, one), h))
    n = np.arange(size)
    r = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
    r = r.ravel()
    V = np.zeros(size**3)
    V[1:] = -tail / r[1:]
    V[0] = -U
    H = (H + sparse.diags(V)).tocsr()
    val, vec = eigsh(H, k=count, which='SA', ncv=40, tol=1e-11,
                     v0=np.exp(-0.3 * r))
    order = np.argsort(val)
    return val[order], vec[:, order]


U_ex = 5.0
U_low = 3.0
eps_ex = binding_cubic(U_ex)
Z_ex = weight_cubic(U_ex, eps_ex)
kappa_ex = np.arccosh(1 + eps_ex / 2)
size = 21
val, vec = lowest_states(size, U_ex)
eps_box = -6 - val[0]
Z_box = vec[0, 0]**2
assert abs(eps_box - eps_ex) < 1e-5
assert abs(Z_box - Z_ex) < 1e-4
axis = np.abs(vec[:, 0])[np.arange(size) * size**2]
decay_ratio = 11 * axis[11] / (10 * axis[10])
assert abs(decay_ratio / np.exp(-kappa_ex) - 1) < 0.02

# the walls can only raise the energy: below -6t means truly bound
assert lowest_states(size, 4.3)[0][0] < -6
assert lowest_states(size, U_low)[0][0] > -6
# only one state leaves the band, even for a very strong attraction
strong = lowest_states(13, 20.0, count=2)[0]
assert strong[0] < -6 < strong[1]

# ---------- near-threshold laws against the full root ----------
U_near = 1.001 * Uc
eps_near = binding_cubic(U_near)
law_ratio = eps_near / binding_law(U_near)
Z_ratio = weight_cubic(U_near, eps_near) / (
    8 * np.pi * np.sqrt(eps_near) / U_near**2)
assert abs(law_ratio - 1) < 0.01
assert abs(Z_ratio - 1) < 0.01


# ---------- one-dimensional chain ----------
def binding_chain(U):
    return np.sqrt(4 + U**2) - 2


for U in (0.1, 0.5, U_low, U_ex):
    diag = np.zeros(1001)
    diag[500] = -U
    e1, v1 = eigh_tridiagonal(diag, -np.ones(1000), select='i',
                              select_range=(0, 0))
    assert abs(-2 - e1[0] - binding_chain(U)) < 1e-9
    assert abs(v1[500, 0]**2 - U / np.sqrt(4 + U**2)) < 1e-8

# ---------- worked example: rough parameters, barium stannate regime ----------
t_eV = 1.1
a_nm = 0.41
dielectric = 4.0
width_eV = 2.0
temperature = 300.0
mass = const.hbar**2 / (2 * t_eV * const.e * (a_nm * 1e-9)**2) / const.m_e
tail_eV = const.e / (4 * np.pi * const.epsilon_0 * dielectric * a_nm * 1e-9)
kT_eV = const.k * temperature / const.e
tail_binding = {}
tail_shift = {}
for U in (0.0, U_low, U_ex):
    small = -6 - lowest_states(17, U, tail_eV / t_eV)[0][0]
    large = -6 - lowest_states(25, U, tail_eV / t_eV)[0][0]
    assert large > 0
    assert abs(large - small) < 0.02
    tail_binding[U] = large * t_eV
    tail_shift[U] = (large - small) * t_eV

print("THRESHOLD, CUBIC LATTICE")
print(f"g(0), part s < {s_split:.0f}/t: {body:.6f} 1/t")
print(f"g(0), remainder s > {s_split:.0f}/t: {remainder:.6f} 1/t")
print(f"g(0), full integral: {g_edge:.6f} 1/t")
print(f"critical attraction Uc: {Uc:.5f} t")
print(f"Uc from k meshes: {Uc_mesh:.5f} t")
print(f"Uc from hard-wall boxes: {Uc_box:.5f} t")
print("NEAR THRESHOLD, U = 1.001 Uc")
print(f"binding, full root / quadratic law: {law_ratio:.5f}")
print(f"site weight, full / limiting law: {Z_ratio:.5f}")
print("EXAMPLE INPUTS")
print(f"hopping t: {t_eV:.2f} eV")
print(f"lattice constant a: {a_nm:.2f} nm")
print(f"band-edge mass: {mass:.3f} electron masses")
print(f"bandwidth 12t: {12 * t_eV:.2f} eV")
print(f"chosen attraction U = {U_ex:.0f}t: {U_ex * t_eV:.2f} eV")
print(f"weaker attraction U = {U_low:.0f}t: {U_low * t_eV:.2f} eV")
print("EXAMPLE RESULTS, CONTACT ATTRACTION")
print(f"critical attraction Uc: {Uc * t_eV:.3f} eV")
print(f"binding at 5t: {eps_ex:.5f} t")
print(f"binding at 5t: {eps_ex * t_eV:.4f} eV")
print(f"binding at 5t, box diagonalization: {eps_box * t_eV:.4f} eV")
print(f"binding at 5t, quadratic law: {binding_law(U_ex) * t_eV:.4f} eV")
print(f"core-site weight Z at 5t: {Z_ex:.4f}")
print(f"core-site weight, box diagonalization: {Z_box:.4f}")
print(f"decay constant kappa at 5t: {kappa_ex:.4f} per step")
print(f"amplitude decay length a/kappa, along a cube axis: {a_nm / kappa_ex:.3f} nm")
print("CHAIN WITH THE SAME HOPPING")
for U in (0.1, 0.5, U_low, U_ex):
    print(f"chain binding at U = {U:.1f}t: {binding_chain(U) * t_eV:.5f} eV")
print(f"weak-U law U^2/(4t) at 0.5t: {0.5**2 / 4 * t_eV:.5f} eV")
print(f"chain site weight at 5t: {U_ex / np.sqrt(4 + U_ex**2):.4f}")
print("NEGLECTED EFFECTS")
print(f"dielectric constant, rough: {dielectric:.1f}")
print(f"Coulomb tail at nearest neighbour: {tail_eV:.3f} eV")
for U in (0.0, U_low, U_ex):
    print(f"binding with tail, on-site {U:.0f}t: {tail_binding[U]:.4f} eV")
    print(f"  shift, box half-width 16 to 24 steps: {tail_shift[U]:.1e} eV")
print(f"core-hole width, rough: {width_eV:.1f} eV")
print(f"contact binding at 5t / core-hole width: {eps_ex * t_eV / width_eV:.3f}")
print(f"thermal energy at {temperature:.0f} K: {kT_eV:.4f} eV")
print("all tests passed")
```

It prints:

```
THRESHOLD, CUBIC LATTICE
g(0), part s < 25/t: 0.243729 1/t
g(0), remainder s > 25/t: 0.009002 1/t
g(0), full integral: 0.252731 1/t
critical attraction Uc: 3.95678 t
Uc from k meshes: 3.95677 t
Uc from hard-wall boxes: 3.95677 t
NEAR THRESHOLD, U = 1.001 Uc
binding, full root / quadratic law: 0.99903
site weight, full / limiting law: 0.99904
EXAMPLE INPUTS
hopping t: 1.10 eV
lattice constant a: 0.41 nm
band-edge mass: 0.206 electron masses
bandwidth 12t: 13.20 eV
chosen attraction U = 5t: 5.50 eV
weaker attraction U = 3t: 3.30 eV
EXAMPLE RESULTS, CONTACT ATTRACTION
critical attraction Uc: 4.352 eV
binding at 5t: 0.40079 t
binding at 5t: 0.4409 eV
binding at 5t, box diagonalization: 0.4409 eV
binding at 5t, quadratic law: 0.4830 eV
core-site weight Z at 5t: 0.6086
core-site weight, box diagonalization: 0.6086
decay constant kappa at 5t: 0.6230 per step
amplitude decay length a/kappa, along a cube axis: 0.658 nm
CHAIN WITH THE SAME HOPPING
chain binding at U = 0.1t: 0.00275 eV
chain binding at U = 0.5t: 0.06771 eV
chain binding at U = 3.0t: 1.76611 eV
chain binding at U = 5.0t: 3.72368 eV
weak-U law U^2/(4t) at 0.5t: 0.06875 eV
chain site weight at 5t: 0.9285
NEGLECTED EFFECTS
dielectric constant, rough: 4.0
Coulomb tail at nearest neighbour: 0.878 eV
binding with tail, on-site 0t: 0.1542 eV
  shift, box half-width 16 to 24 steps: 4.5e-05 eV
binding with tail, on-site 3t: 0.2192 eV
  shift, box half-width 16 to 24 steps: 3.2e-06 eV
binding with tail, on-site 5t: 0.7420 eV
  shift, box half-width 16 to 24 steps: 6.7e-12 eV
core-hole width, rough: 2.0 eV
contact binding at 5t / core-hole width: 0.220
thermal energy at 300 K: 0.0259 eV
all tests passed
```
